# Comment on choosing a hafnium pseudopotential by its lower total energy

**The argument under review**

The manuscript compares two hafnium pseudopotentials, A and B, in a density-functional calculation of HfO\(_2\). Both treat twelve electrons of hafnium explicitly. At the same nuclear positions, potential B gives a total energy about 22 eV below that of A. The manuscript reasons as follows: "By the variational principle the ground state has the lowest energy. Calculation B reaches a lower energy than calculation A. Its ground state is therefore the better one, and B should be used to rank the structures of hafnia."

The first sentence is sound for a given Hamiltonian. The question is whether the second sentence supplies what it needs, namely two states compared under the same Hamiltonian.

**What is minimized**

I use atomic units in the algebra and take closed-shell states with fixed nuclei. Let \(D\) be the spin-summed density matrix in a real basis with overlap matrix \(S\), and let \(h_X\) be the one-electron matrix for potential \(X\). It contains the kinetic energy, the attraction to the nuclei or ion cores, and the pseudopotential. The Kohn-Sham energy is

\[
E_X[D]=\mathrm{tr}(D h_X)+G[D]+E_{\rm nn}.
\]

Here \(G\) is the Hartree plus exchange-correlation energy, and \(E_{\rm nn}\) is the repulsion between the nuclei or cores. The functional, basis, integration grid and core charges are held fixed, so \(G\) and \(E_{\rm nn}\) are the same for A and B. Only \(h_X\) changes.

Let \(D_X\) be the global minimizer of \(E_X[D]\), and let \(E_X=E_X[D_X]\). The variational principle says

\[
E_X[D]\ge E_X\qquad\text{for every allowed }D .
\]

The same label \(X\) stands on both sides. The inequality ranks trial states under one operator and contains no statement about the order of \(E_A\) and \(E_B\).

Within one Hamiltonian the familiar rule does hold. If a basis is enlarged by adding functions, the old trial states remain available and the minimum cannot rise. A lower energy then means a closer approach to the minimum of that model. Replacing the pseudopotential is a different operation, because it changes the function being minimized.

**Letting each state compete under the other potential**

A fair comparison puts both states into the same functional. Since \(D_A\) is an allowed trial state for B,

\[
E_B\le E_B[D_A]
=E_A[D_A]+\mathrm{tr}[D_A(h_B-h_A)].
\]

The equality holds because \(G[D_A]\) and \(E_{\rm nn}\) are common to both energies. Subtracting \(E_A=E_A[D_A]\) gives

\[
E_B-E_A\le \mathrm{tr}[D_A(h_B-h_A)].
\]

Exchanging the roles of the potentials gives

\[
E_A\le E_A[D_B]=E_B-\mathrm{tr}[D_B(h_B-h_A)].
\]

Moving the trace to the left and \(E_A\) to the right yields the lower bound. Together,

\[
\mathrm{tr}[D_B(h_B-h_A)]
\le E_B-E_A\le
\mathrm{tr}[D_A(h_B-h_A)].
\]

For a small change \(h_B=h_A+\lambda v\) and a state with a gap, \(D_B\) differs from \(D_A\) by a term of order \(\lambda\). Both bounds then equal \(\lambda\,\mathrm{tr}(D_Av)\) to first order. The total falls if the added operator is attractive on average in the occupied state. Whether that attraction makes hafnium more realistic is a separate question.

I computed the HfO\(_2\) molecule in the local-density approximation (LDA), with both Hf-O bonds fixed at 1.78 angstrom and the angle at 108 degrees. Potential A is the def2 effective core potential and B is LANL2DZ. Both calculations use the same 85 basis functions. The totals are \(E_A=-5366.45\) eV and \(E_B=-5388.59\) eV, so

\[
E_B-E_A=-22.15\ \text{eV}=-0.814\ \text{hartree}.
\]

Now exchange the states. The B state evaluated under A has energy \(-5241.60\) eV, which is 124.84 eV above A's own minimum. The A state evaluated under B has energy \(-5365.50\) eV, which is 23.09 eV above B's own minimum. Each state wins under its own Hamiltonian. Neither penalty measures distance from the true state, because neither potential is the true Hamiltonian.

The two bounds on the offset are \(-146.99\) eV and \(+0.95\) eV. They enclose the computed offset but are too far apart to fix its sign, so this change of potential is not a small perturbation. The upper bound has a direct reading: with the A state held fixed, changing the potential from A to B raises the energy by 0.95 eV. Relaxation to the B state then lowers it by 23.09 eV, which leaves a net change of about \(-22.15\) eV.

Despite the large penalties, the dipole moments are close: 1.478 e angstrom for A and 1.486 e angstrom for B. A large energy penalty under the other potential therefore need not come with a large change in the dipole moment.

**A lower energy with the same state**

The manuscript's inference can also be refuted by construction. Take a normalized occupied orbital of calculation A, with coefficient vector \(c\) and \(c^{T}Sc=1\). For \(\Delta>0\), define

\[
h'=h_A-\Delta\,S c c^{T}S .
\]

The added operator attracts electrons into this orbital. By the cyclic property of the trace,

\[
E'[D]=E_A[D]-\Delta\,c^{T}SDSc .
\]

A closed-shell density matrix is \(D=2\sum_i c_i c_i^{T}\), with orthonormal occupied orbitals, \(c_i^{T}Sc_j=\delta_{ij}\). Hence

\[
c^{T}SDSc=2\sum_i (c_i^{T}Sc)^2\le 2 .
\]

The sum is the squared length of the projection of \(c\) onto the occupied space, which cannot exceed one. Combining this with \(E_A[D]\ge E_A\) gives

\[
E'[D]\ge E_A-2\Delta .
\]

At \(D=D_A\) the orbital is fully occupied, so both inequalities become equalities. Thus \(D_A\) is a ground state of the new problem. If it was the unique minimizer before, it remains so, because equality requires \(E_A[D]=E_A\). The energy has fallen by \(2\Delta\), and the state has not changed.

The sign of \(\Delta\) matters. A repulsive term raises the energy of \(D_A\) by \(2|\Delta|\), but a different state that avoids the orbital may then win. The proof covers the attractive case.

For a numerical test I opened the molecule to 125 degrees and lowered its occupied Hf 5s level by 5 eV. Two electrons occupy the orbital, so the predicted lowering is \(2\times5=10\) eV. The calculation started from the density of potential B, so the answer was not supplied at the outset. It found a lowering of 10.000000 eV. The displaced electron number, \(N-\tfrac12\mathrm{tr}(DSD'S)\) for \(N\) electrons and the old and new density matrices \(D\) and \(D'\), was \(4\times10^{-10}\).

**What the zero of energy means**

It would be too strong to say that the absolute energies have no physical meaning. In this calculation, zero energy corresponds to infinitely separated Hf\(^{12+}\) cores, bare oxygen nuclei and free electrons, all at rest. The negative of the total is the model's energy cost of taking the molecule apart to that limit.

Potentials A and B therefore have the same nominal zero. They differ in how strongly they bind the twelve electrons to the core, including the deep 5s and 5p electrons. Even if the true energy of complete separation were known, the better total would be the one closer to it, not the lower one. A model potential may bind too strongly, and an approximate density functional gives no general upper bound to the true energy.

The Hf\(^{4+}\) ion shows where the offset appears. It retains the eight 5s and 5p electrons and has lost the four outer ones. Its energy is \(-1220.99\) eV with A and \(-1242.12\) eV with B, an offset of \(-21.13\) eV. Measuring the molecule from this ion leaves

\[
-22.15-(-21.13)\approx-1.01\ \text{eV},
\]

where the unrounded energies were used. In this basis, about 95% of the molecular offset is thus already present in the ion, before hafnium has any outer valence electrons or oxygen neighbours.

A four-electron hafnium potential would have Hf\(^{4+}\) itself as its zero. The ion energies above estimate the resulting displacement as roughly 1.2 keV per hafnium atom. Its total would lie higher by about that amount because eight electrons are no longer counted. This would not show that its state is worse.

**What can be compared**

For a fixed composition, write the energy at geometry \(R\) as

\[
E_X(R)=C_X+W_X(R),
\]

where \(C_X\) does not depend on geometry. One convenient choice is the Hf\(^{4+}\) energy. With one potential throughout,

\[
E_X(R_2)-E_X(R_1)=W_X(R_2)-W_X(R_1),
\]

and \(C_X\) cancels. If the potentials are mixed,

\[
E_B(R_2)-E_A(R_1)
=C_B-C_A+W_B(R_2)-W_A(R_1),
\]

and the offset survives. For a reaction energy, the constants cancel if the number of hafnium atoms balances and every substance is treated with the same potential.

Opening the molecule from 108 to 125 degrees, with the bond lengths fixed, costs 0.399 eV with A and 0.368 eV with B. The two potentials agree on the order of the shapes. Mixing them gives

\[
E_B(125^\circ)-E_A(108^\circ)=-21.78\ \text{eV},
\]
\[
E_A(125^\circ)-E_B(108^\circ)=+22.55\ \text{eV}.
\]

The apparent winner depends on which shape was given which potential. The artificial 5s shift does the same: applied to the opened molecule alone, it places that molecule 9.60 eV below the bent one, although its state is unchanged. Applying the same construction to an occupied orbital of the bent molecule lowers that total by 10 eV too and restores the original difference.

Cancellation of \(C_X\) does not make the potentials equivalent. Their bending energies differ by 0.031 eV, about 8% of A's value. This is the effect of changing the potential in this particular basis, which was built for A and may serve B less well. It does not reveal which value is closer to the truth.

**Bearing on hafnia films**

Energy differences between competing hafnia phases range from a few hundredths of an eV to more than 0.1 eV per formula unit, depending on the pair. I take 0.05 eV as a representative scale. The absolute offset is about 440 times this scale, so a phase ranking with mixed potentials would be meaningless. The disagreement in bending energy is about 0.6 of the same scale, so the choice of potential deserves a test even when it is used consistently.

The molecule is not a model of a ferroelectric film. Its hafnium atom has two oxygen neighbours, against seven or eight in the common crystal phases, and its bonds are shorter than the roughly 2.1 angstrom typical of the crystal. Strain, surfaces, dopants and temperature are also absent. Their effect on a phase energy cannot be obtained from this calculation, and the 0.031 eV disagreement should not be carried over to a film as an error estimate.

Two effects on the bending energy of potential A were probed, both with the LDA densities held fixed. One finer grid changes it by 0.0015 eV. A single comparison of this kind does not bound the grid error, which can be several times larger. Replacing LDA by PBE changes it by \(-0.021\) eV, without the response of the density to the new functional. The basis is of modest size, and its error has not been sized. Spin-orbit coupling, vibrations and geometry relaxation are left out as well.

**Requested revision**

The claim that B gives the better ground state should be withdrawn. The manuscript should use one hafnium potential for all phases and reference substances, with the same functional and converged numerical settings. It should then repeat the full set with the other potential and compare energy differences, lattice parameters and polarization. A preference for A or B needs agreement with a trusted all-electron calculation that uses the same functional and includes scalar-relativistic effects, as both potentials do. With converged basis sets, the remaining difference measures the pseudopotential error. Comparison with experiment is also useful, but it tests the functional and the structural model at the same time. The energies behind this comment are listed in the numerical output below.

## Calculated quantities

```
HfO2 molecule, LDA; A = def2 potential, B = LANL2DZ potential
Chosen Hf-O bond length: 1.78 angstrom
Chosen bent angle: 108.0 degrees
Chosen opened angle: 125.0 degrees
Hf valence electrons in A and B: 12
Electrons treated in HfO2: 28
Common basis functions: 85
Hartree energy: 27.211386 eV
Orbital gap, A bent: 1.099 eV
Orbital gap, A opened: 0.848 eV
Total energy, A bent: -5366.4466 eV
Total energy, B bent: -5388.5931 eV
Total energy, A opened: -5366.0477 eV
Total energy, B opened: -5388.2252 eV
Offset B minus A, bent: -22.1465 eV
Offset B minus A, opened: -22.1776 eV
Lower bound on bent offset: -146.9906 eV
Upper bound on bent offset: 0.9477 eV
Energy of B state under A: -5241.6024 eV
Energy of A state under B: -5365.4989 eV
Penalty of B state under A: 124.8442 eV
Penalty of A state under B: 23.0942 eV
Dipole, A bent: 1.4776 e angstrom
Dipole, B bent: 1.4857 e angstrom
Opened minus bent, A: 0.3989 eV
Opened minus bent, B: 0.3678 eV
Bending-energy difference B minus A: -0.0311 eV
Mixed: B opened minus A bent: -21.7786 eV
Mixed: A opened minus B bent: 22.5454 eV
Hf s population of shifted orbital: 0.9961 (fraction)
Chosen 5s level lowering: 5.00 eV
Total-energy lowering found: 10.000000 eV
Electrons displaced by the shift: 4.4e-10
Shifted opened minus unshifted bent: -9.6011 eV
Hf4+ energy, A: -1220.9908 eV
Hf4+ energy, B: -1242.1227 eV
Hf4+ offset B minus A: -21.1319 eV
Bent energy from Hf4+ zero, A: -4145.4558 eV
Bent energy from Hf4+ zero, B: -4146.4704 eV
Remaining offset from Hf4+ zero: -1.0146 eV
Finer-grid effect on bending: 0.00153 eV
PBE bending energy, LDA density: 0.3791 eV
PBE effect on bending, LDA density: -0.0214 eV
Rough hafnia phase-energy scale: 0.05 eV/formula unit
Absolute offset / phase scale: 442.9 (ratio)
Bending disagreement / phase scale: 0.62 (ratio)
```
